# Effective potential of a nonpenetrating electron on an anisotropic ionic core: test program

```python
"""Effective potential of a nonpenetrating electron outside an anisotropic core.
Result under test (hartree atomic units, core charge +1):
 V = -1/r - Theta*T/r^3 - (alpha_s + alpha_t*T)/(2 r^4)
     + (3 beta_s + 1.5 beta_t*T + 0.5 beta_v L.J)/r^6
T = [3(n.J)^2 - J(J+1)]/[J(2J-1)], n = unit vector to the outer electron,
L = its orbital angular momentum, J = core angular momentum, K = L + J.
Theta = core quadrupole moment; alpha = dipole polarisabilities;
beta = non-adiabatic dipole coefficients (scalar, tensor, vector).
A core level is (2J', gap, S), S = squared reduced dipole matrix element.
Angular momenta passed to the matrix builders are doubled integers.
"""
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j
from scipy.special import eval_genlaguerre, gammaln
from scipy import constants as const


def spin_matrices(two_j):
    j = two_j / 2
    m = np.arange(two_j, -two_j - 1, -2) / 2
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)])


def vector_block(two_a, two_b):
    """Cartesian vector operator <a|V_i|b> with unit reduced element."""
    q_parts = np.zeros((3, two_a + 1, two_b + 1))
    for row in range(two_a + 1):
        for col in range(two_b + 1):
            ma, mb = two_a - 2 * row, two_b - 2 * col
            if abs(ma - mb) <= 2:
                q = (ma - mb) // 2
                value = wigner_3j(sp.Rational(two_a, 2), 1, sp.Rational(two_b, 2),
                                  sp.Rational(-ma, 2), q, sp.Rational(mb, 2))
                q_parts[q + 1, row, col] = (-1) ** ((two_a - ma) // 2) * float(value)
    minus, zero, plus = q_parts
    return np.array([(minus - plus) / np.sqrt(2), 1j * (minus + plus) / np.sqrt(2), zero])


def pair(a, b):
    """Products a_i^dagger b_j through a common intermediate level."""
    return np.einsum('ipm,jpn->ijmn', a.conj(), b)


def contract(outer, core):
    """Sum over i,j of the direct product outer_ij x core_ij."""
    rows, cols = outer.shape[2] * core.shape[2], outer.shape[3] * core.shape[3]
    return np.einsum('ijab,ijcd->acbd', outer, core).reshape(rows, cols)


def core_tensor_T(two_j):
    j, jm = two_j / 2, spin_matrices(two_j)
    if two_j == 1:
        return np.zeros((3, 3, 2, 2), complex)
    prod = np.einsum('iab,jbc->ijac', jm, jm)
    sym = 1.5 * (prod + prod.transpose(1, 0, 2, 3))
    unit = np.einsum('ij,ab->ijab', np.eye(3), np.eye(two_j + 1))
    return (sym - j * (j + 1) * unit) / (j * (2 * j - 1))


def coefficients(two_j, levels, power):
    """Derived scalar, tensor and vector parts of sum D|n><n|D/gap^power."""
    j = two_j / 2
    s = t = v = 0.0
    for two_jp, gap, strength in levels:
        jp = two_jp / 2
        part = strength / (3 * (2 * j + 1) * gap ** power)
        ratio = {-2: -1.0, 0: (2 * j - 1) / (j + 1),
                 2: -j * (2 * j - 1) / ((j + 1) * (2 * j + 3))}[two_jp - two_j]
        s += part
        t += part * ratio
        v += (strength / gap ** power * (j * (j + 1) + 2 - jp * (jp + 1))
              / (2 * j * (j + 1) * (2 * j + 1)))
    return s, t, v


# --- Multipole expansion: the remainder after the quadrupole falls as r^-4
rho, direction = np.array([0.3, -0.5, 0.7]), np.array([1, 2, 2]) / 3


def multipole_remainder(r):
    along, square = direction @ rho, rho @ rho
    return (1 / np.linalg.norm(r * direction - rho) - 1 / r - along / r**2
            - (3 * along**2 - square) / (2 * r**3))


assert 15 < multipole_remainder(20.0) / multipole_remainder(40.0) < 17

# --- Operator identities, tested on all exponentials exp(k.r)
xyz = sp.symbols('x y z', positive=True)
kvec = sp.symbols('k1 k2 k3', real=True)
r2 = sum(c**2 for c in xyz)
wave = sp.exp(sum(a * b for a, b in zip(kvec, xyz)))
field = [c / r2**sp.Rational(3, 2) for c in xyz]


def kinetic(g):
    return -sum(sp.diff(g, c, 2) for c in xyz) / 2


for i, j in ((0, 1), (1, 2)):
    left = field[i] * kinetic(field[j] * wave) - field[j] * kinetic(field[i] * wave)
    right = -(xyz[i] * sp.diff(wave, xyz[j]) - xyz[j] * sp.diff(wave, xyz[i])) / r2**3
    assert sp.simplify((left - right) / wave) == 0
for i, j in ((0, 0), (0, 1)):
    left = (field[i] * kinetic(field[j] * wave) + field[j] * kinetic(field[i] * wave)
            - field[i] * field[j] * kinetic(wave) - kinetic(field[i] * field[j] * wave))
    right = (int(i == j) + 3 * xyz[i] * xyz[j] / r2) / r2**3 * wave
    assert sp.simplify((left - right) / wave) == 0

# --- Core decomposition against explicit matrix sums for several J
epsilon = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    epsilon[a, b, c], epsilon[b, a, c] = 1, -1
for two_j in (1, 2, 3, 4):
    trial = [(p, 0.4 + 0.13 * p, 1.0 + 0.3 * p)
             for p in (two_j - 2, two_j, two_j + 2) if p >= 0]
    for power in (1, 2):
        explicit = 0
        for two_jp, gap, strength in trial:
            block = vector_block(two_jp, two_j)
            explicit = explicit + strength / gap**power * pair(block, block)
        s, t, v = coefficients(two_j, trial, power)
        derived = (s * np.einsum('ij,ab->ijab', np.eye(3), np.eye(two_j + 1))
                   + t * core_tensor_T(two_j)
                   + 0.5j * v * np.einsum('ijk,kab->ijab', epsilon, spin_matrices(two_j)))
        assert np.allclose(explicit, derived, atol=1e-11)
doublet_equal = coefficients(1, [(1, 0.50, 1.0), (3, 0.50, 2.0)], 2)[2]
doublet_split = coefficients(1, [(1, 0.50, 1.0), (3, 0.52, 2.0)], 2)[2]
assert abs(doublet_equal) < 1e-12 and doublet_split > 1e-3

# --- Worked model
n, l, two_J, J = 7, 6, 2, 1.0
theta = -0.5
levels = [(0, 0.6, 1.0), (2, 0.5, 3.0), (4, 0.8, 2.0)]
energy = -0.5 / n**2
s1, t1, v1 = coefficients(two_J, levels, 1)
beta_s, beta_t, beta_v = coefficients(two_J, levels, 2)
alpha_s, alpha_t = 2 * s1, 2 * t1


def unit_vector(l_to, l_from):
    return np.sqrt(max(l_to, l_from)) * vector_block(2 * l_to, 2 * l_from)


to_lower, to_upper = unit_vector(l - 1, l), unit_vector(l + 1, l)
steps = {l - 1: pair(to_lower, to_lower), l + 1: pair(to_upper, to_upper)}
core_blocks = {p: vector_block(p, two_J) for p, _, _ in levels}
core_pairs = {p: pair(b, b) for p, b in core_blocks.items()}
T_core = core_tensor_T(two_J)
T_same = contract(steps[l - 1] + steps[l + 1], T_core)
LJ = sum(np.kron(a, b) for a, b in zip(spin_matrices(2 * l), spin_matrices(two_J)))
identity = np.eye(len(LJ))


def tensor_closed(ll, lj, one=1.0):
    lj2 = lj @ lj if np.ndim(lj) else lj * lj
    return (-2 * (3 * lj2 + 1.5 * lj - ll * (ll + 1) * J * (J + 1) * one)
            / ((2 * ll - 1) * (2 * ll + 3) * J * (2 * J - 1)))


def lj_value(K, ll):
    return (K * (K + 1) - ll * (ll + 1) - J * (J + 1)) / 2


assert np.allclose(T_same, tensor_closed(l, LJ, identity), atol=1e-11)
lj_eigen, lj_vectors = np.linalg.eigh(LJ)


def level(matrix, K):
    cols = lj_vectors[:, abs(lj_eigen - lj_value(K, l)) < 1e-6]
    assert cols.shape[1] == 2 * K + 1
    return np.trace(cols.conj().T @ matrix @ cols).real / cols.shape[1]


def rank_one(matrix):
    """Coefficient of L.J in a rotationally invariant matrix."""
    return np.trace(matrix @ LJ).real / np.trace(LJ @ LJ).real


# --- Radial Laguerre basis for the outer electron, integrals by quadrature
nodes, weights = np.polynomial.legendre.leggauss(600)
x = 170 * (nodes + 1)
r, w = x * n / 2, 170 * weights * n / 2
u = r**n * np.exp(-r / n)
u /= np.sqrt(w @ u**2)


def radial_states(size):
    a = 6
    k = np.arange(size)[:, None]
    env = (np.sqrt(2 / n) * np.exp(0.5 * (gammaln(k + 1) - gammaln(k + a + 1)))
           * x**(a / 2) * np.exp(-x / 2))
    phi = env * eval_genlaguerre(k, float(a), x)
    slope = np.where(k > 0, -eval_genlaguerre(np.maximum(k - 1, 0), a + 1.0, x), 0)
    dphi = (2 / n) * (env * slope + (a / 2 / x - 0.5) * phi)
    assert np.allclose((phi * w) @ phi.T, np.eye(size), atol=1e-8)
    result = {}
    for ll in range(l - 2, l + 3):
        pot = ll * (ll + 1) / (2 * r**2) - 1 / r
        ham = 0.5 * (dphi * w) @ dphi.T + (phi * w * pot) @ phi.T
        values, vectors = np.linalg.eigh(ham)
        result[ll] = values, vectors.T @ phi
    return result


def response(states, ll, gap, power):
    """<u| r^-power (energy - gap - h_ll)^-1 r^-power |u>, degenerate state left out."""
    values, functions = states[ll]
    overlap = functions @ (w * u / r**power)
    denominator = energy - gap - values
    keep = abs(denominator) > 1e-7
    return np.sum(overlap[keep]**2 / denominator[keep])


states, small_states = radial_states(50), radial_states(40)
assert np.min(abs(states[l][0] - energy)) < 1e-9
for ll, gap, power in ((l - 1, 0.5, 2), (l + 1, 0.5, 2), (l - 2, 0, 3), (l, 0, 3), (l + 2, 0, 3)):
    big, small = (response(st, ll, gap, power) for st in (states, small_states))
    assert abs(big / small - 1) < 1e-6
mean = {p: w @ (u**2 / r**p) for p in (3, 4, 6)}


def second_order(scale):
    """Full second-order dipole energy matrix with all core gaps times scale."""
    return sum(strength * response(states, ll, scale * gap, 2)
               * contract(steps[ll], core_pairs[p])
               for ll in steps for p, gap, strength in levels)


static = -0.5 * mean[4] * (alpha_s * identity + alpha_t * T_same)
nonadiabatic = mean[6] * (3 * beta_s * identity + 1.5 * beta_t * T_same + 0.5 * beta_v * LJ)
static_sum = -mean[4] * sum(strength / gap * contract(steps[l - 1] + steps[l + 1], core_pairs[p])
                            for p, gap, strength in levels)
assert np.allclose(static_sum / mean[4], static / mean[4], atol=1e-11)
assert abs(v1) > 0.1 and abs(rank_one(static_sum)) < 1e-11 * mean[4]
vector_coefficient = 0.5 * beta_v * mean[6]
vector_error, full_error = {}, {}
for scale in (1, 4, 16):
    total = second_order(scale)
    vector_error[scale] = rank_one(total) * scale**2 / vector_coefficient - 1
    rest = (total - static / scale) * scale**2 - nonadiabatic
    full_error[scale] = np.linalg.norm(rest) / np.linalg.norm(nonadiabatic)
assert abs(vector_error[1]) < 0.08 and abs(vector_error[16]) < 0.006
assert 3.3 < vector_error[4] / vector_error[16] < 4.7
assert full_error[16] < 0.02 and 3.0 < full_error[4] / full_error[16] < 5.0

# --- Other sources of level structure: iterated quadrupole, degenerate mixing
down = np.einsum('iab,jbc->ijac', unit_vector(l - 2, l - 1), to_lower)
up = np.einsum('iab,jbc->ijac', unit_vector(l + 2, l + 1), to_upper)
T_to = {l - 2: contract(down, T_core), l: T_same, l + 2: contract(up, T_core)}
T_squares = {ll: m.conj().T @ m for ll, m in T_to.items()}
iterated = theta**2 * sum(response(states, ll, 0, 3) * T_squares[ll] for ll in T_to)
values, functions = states[l - 2]
g_index = np.argmin(abs(values - energy))
g = functions[g_index]
assert abs(values[g_index] - energy) < 1e-9
assert abs(w @ (g * u / r**3)) < 1e-7 * mean[3]
K_mix = l - 1
t_g = tensor_closed(l - 2, lj_value(K_mix, l - 2))
g_mean = {p: w @ (g**2 / r**p) for p in (3, 4)}
energy_g = -theta * t_g * g_mean[3] - 0.5 * (alpha_s + alpha_t * t_g) * g_mean[4]
energy_i = level(-theta * mean[3] * T_same + static, K_mix)
coupling2 = (0.5 * alpha_t * (w @ (g * u / r**4)))**2 * level(T_squares[l - 2], K_mix)
mixing_shift = coupling2 / (energy_i - energy_g)

to_mhz = const.physical_constants['hartree-hertz relationship'][0] / 1e6
print(f"outer electron n = {n}, l = {l}; core J = {J:.0f}; Theta = {theta} a.u.")
for two_jp, gap, strength in levels:
    print(f"core level J' = {two_jp//2}: gap {gap} hartree, S = {strength} a.u.")
print(f"alpha_s = {alpha_s:.5f} a.u., alpha_t = {alpha_t:.5f} a.u.")
print(f"beta_s = {beta_s:.5f}, beta_t = {beta_t:.5f}, beta_v = {beta_v:.5f} a.u.")
for p in (3, 4, 6):
    print(f"<r^-{p}> = {mean[p]:.5e} bohr^-{p}")
for K in (l - 1, l, l + 1):
    lj, t = lj_value(K, l), level(T_same, K)
    vec = vector_coefficient * lj
    print(f"K = {K}: L.J = {lj:.0f}, T = {t:.5f}")
    print(f"  quadrupole energy      {-theta*t*mean[3]:.4e} hartree")
    print(f"  scalar alpha energy    {-0.5*alpha_s*mean[4]:.4e} hartree")
    print(f"  tensor alpha energy    {-0.5*alpha_t*t*mean[4]:.4e} hartree")
    print(f"  scalar beta energy     {3*beta_s*mean[6]:.4e} hartree")
    print(f"  tensor beta energy     {1.5*beta_t*t*mean[6]:.4e} hartree")
    print(f"  vector energy          {vec:.4e} hartree = {vec*to_mhz:.3f} MHz")
print(f"L.J coefficient, formula:         {vector_coefficient:.5e} hartree")
print(f"L.J coefficient, full dipole sum: {rank_one(second_order(1)):.5e} hartree")
for scale in (1, 4, 16):
    print(f"gaps x {scale}: full/formula - 1 = {vector_error[scale]:.5f} (vector part)")
    print(f"gaps x {scale}: relative error {full_error[scale]:.5f} (all r^-6 terms)")
print(f"L.J coefficient, iterated quadrupole: {rank_one(iterated):.4e} hartree")
print(f"K = {K_mix} estimated shift by mixing with l = {l-2}: {mixing_shift:.4e} hartree")
magnetic = 0.5 * const.fine_structure**2 * mean[3]
print(f"magnetic scale alpha_fs^2 <r^-3>/2: {magnetic:.4e} hartree")
print(f"J=1/2 core, S = 1 and 2, gaps 0.50, 0.50: beta_v = {abs(doublet_equal):.5f} a.u.")
print(f"J=1/2 core, S = 1 and 2, gaps 0.50, 0.52: beta_v = {doublet_split:.5f} a.u.")
print("all tests passed")
```

It prints:

```
outer electron n = 7, l = 6; core J = 1; Theta = -0.5 a.u.
core level J' = 0: gap 0.6 hartree, S = 1.0 a.u.
core level J' = 1: gap 0.5 hartree, S = 3.0 a.u.
core level J' = 2: gap 0.8 hartree, S = 2.0 a.u.
alpha_s = 2.25926 a.u., alpha_t = 0.24074 a.u.
beta_s = 1.98920, beta_t = 0.32330, beta_v = 2.40509 a.u.
<r^-3> = 1.06793e-05 bohr^-3
<r^-4> = 2.77385e-07 bohr^-4
<r^-6> = 2.51596e-10 bohr^-6
K = 5: L.J = -7, T = -0.63636
  quadrupole energy      -3.3980e-06 hartree
  scalar alpha energy    -3.1334e-07 hartree
  tensor alpha energy    2.1247e-08 hartree
  scalar beta energy     1.5014e-09 hartree
  tensor beta energy     -7.7644e-11 hartree
  vector energy          -2.1179e-09 hartree = -13.935 MHz
K = 6: L.J = -1, T = 1.00000
  quadrupole energy      5.3397e-06 hartree
  scalar alpha energy    -3.1334e-07 hartree
  tensor alpha energy    -3.3389e-08 hartree
  scalar beta energy     1.5014e-09 hartree
  tensor beta energy     1.2201e-10 hartree
  vector energy          -3.0256e-10 hartree = -1.991 MHz
K = 7: L.J = 6, T = -0.40000
  quadrupole energy      -2.1359e-06 hartree
  scalar alpha energy    -3.1334e-07 hartree
  tensor alpha energy    1.3356e-08 hartree
  scalar beta energy     1.5014e-09 hartree
  tensor beta energy     -4.8805e-11 hartree
  vector energy          1.8153e-09 hartree = 11.944 MHz
L.J coefficient, formula:         3.02556e-10 hartree
L.J coefficient, full dipole sum: 2.95315e-10 hartree
gaps x 1: full/formula - 1 = -0.02393 (vector part)
gaps x 1: relative error 0.04482 (all r^-6 terms)
gaps x 4: full/formula - 1 = -0.00647 (vector part)
gaps x 4: relative error 0.01195 (all r^-6 terms)
gaps x 16: full/formula - 1 = -0.00165 (vector part)
gaps x 16: relative error 0.00304 (all r^-6 terms)
L.J coefficient, iterated quadrupole: -1.7378e-09 hartree
K = 5 estimated shift by mixing with l = 4: 2.0977e-11 hartree
magnetic scale alpha_fs^2 <r^-3>/2: 2.8434e-10 hartree
J=1/2 core, S = 1 and 2, gaps 0.50, 0.50: beta_v = 0.00000 a.u.
J=1/2 core, S = 1 and 2, gaps 0.50, 0.52: beta_v = 0.20118 a.u.
all tests passed
```
